# Drive-level capacitance density and the deep states it counts: a test that failed at first

The program, its output, the diagnosis and the repair follow.

```python
"""Drive-level capacitance density of a p-type absorber in a one-sided junction.

Result under test (per unit area): with slow states held, the forward peak fixed
and peak-to-peak amplitude P, C = C0 + C1 P + C2 P^2 + ... gives
    N_DL = -C0^3 / (2 q eps C1) = p0 + density of gap states that respond.
p0: bulk hole density; psi: downward band bending (V), zero in the bulk;
U: band bending at the junction; 'depth' of a level: its energy above the bulk
Fermi level. Densities count net negative charge. Lengths are in cm.
The reference side is a numerical Poisson solution with thermal occupation.
"""
import numpy as np
from numpy.polynomial.polynomial import polyfit
from scipy.constants import e as q, k as k_B, epsilon_0, hbar, m_e
from scipy.linalg import solve_banded
from scipy.special import expit

# Rough values typical of a Cu(In,Ga)Se2 cell
T = 250.0
kT = k_B * T / q                         # V
eps_r = 12.0
eps = eps_r * epsilon_0 / 100            # F/cm
p0, N1, N2 = 4e15, 3e15, 4e15            # cm^-3
E1, E2 = 0.34, 0.52                      # eV above the valence band
N_V300, nu300 = 1.5e19, 1.5e12           # cm^-3, 1/s at 300 K
N_V = N_V300 * (T / 300)**1.5
nu = nu300 * (T / 300)**2
E_F0 = kT * np.log(N_V / p0)
level1, level2 = (N1, E1 - E_F0), (N2, E2 - E_F0)
rate1, rate2 = nu * np.exp(-E1 / kT), nu * np.exp(-E2 / kT)
U_built_in, reverse_bias = 0.9, 0.5
U0 = U_built_in + reverse_bias           # at the forward peak
thickness = 2e-4
f_low, f_high = 1e3, 1e6


def cutoff(freq, temp=T):
    """Deepest energy (eV) that emits within a cycle."""
    return k_B * temp / q * np.log(nu300 * (temp / 300)**2 / (2 * np.pi * freq))


def static_response(live, frozen):
    """Charge density and its psi-derivative; live levels follow psi."""
    def density(psi):
        holes = p0 * np.exp(-psi / kT)
        n = p0 - holes + frozen
        dn = holes / kT
        for N, depth in live:
            f = expit((psi - depth) / kT)
            n = n + N * (f - expit(-depth / kT))
            dn = dn + N * f * (1 - f) / kT
        return n, dn
    return density


def solve_poisson(U, guess, h, density):
    """Return psi and the charge per area (C/cm^2)."""
    psi = guess.copy()
    psi[0], psi[-1] = U, 0.0
    scale = q * h**2 / eps
    band = np.ones((3, len(psi) - 2))
    for iteration in range(300):
        n, dn = density(psi)
        residual = psi[:-2] - 2 * psi[1:-1] + psi[2:] - scale * n[1:-1]
        band[1] = -2 - scale * dn[1:-1]
        step = solve_banded((1, 1), band, -residual)
        damping = 1.0 if iteration < 40 else 0.5
        psi[1:-1] += damping * np.clip(step, -0.1, 0.1)
        if np.max(np.abs(step)) < 1e-10:
            break
    else:
        raise RuntimeError("Poisson iteration did not converge")
    n = density(psi)[0]
    return psi, eps * (psi[0] - psi[1]) / h + q * h * n[0] / 2


def first_guess(x, U):
    width = np.sqrt(2 * eps * U / (q * (p0 + N1 + N2 / 2)))
    return U * np.clip(1 - x / width, 0, None)**2


def held_charge(levels, psi):
    """Charge density of levels kept at their equilibrium occupation in psi."""
    total = np.zeros_like(psi)
    for N, depth in levels:
        total += N * (expit((psi - depth) / kT) - expit(-depth / kT))
    return total


def drive_density(c0, c1):
    return -c0**3 / (2 * q * eps * c1)


x = np.linspace(0, thickness, 1001)
h = x[1] - x[0]
both = [level1, level2]
psi0, Q0 = solve_poisson(U0, first_guess(x, U0), h, static_response(both, 0 * x))


def swing(live, frozen, start, amplitudes):
    """Charge added when the reverse bias grows by each amplitude."""
    density = static_response(live, frozen)
    psi, base = solve_poisson(U0, start, h, density)
    added = []
    for P in amplitudes:
        psi, Q = solve_poisson(U0 + P, psi, h, density)
        added.append(Q - base)
    return np.array(added)


# Slow states held: peak-to-peak capacitance against amplitude
amps = np.linspace(0.02, 0.20, 7)
held2 = held_charge([level2], psi0)
dQ_low = swing([level1], held2, psi0, amps)
c_low = polyfit(amps, dQ_low / amps, 4)
N_low = drive_density(c_low[0], c_low[1])
dQ_high = swing([], held_charge(both, psi0), psi0, amps)
c_high = polyfit(amps, dQ_high / amps, 4)
N_high = drive_density(c_high[0], c_high[1])
# The tolerances leave room for thermal smearing of levels about 8 kT apart
assert abs(N_low / (p0 + N1) - 1) < 0.02
assert abs(N_high / p0 - 1) < 0.03
assert abs(c_low[2] / (2 * c_low[1]**2 / c_low[0]) - 1) < 0.05

# C0 from the field and position at a point between the two level crossings
field = -np.gradient(psi0, h)
psi_edge = (level1[1] + level2[1]) / 2
x_edge = np.interp(psi_edge, psi0[::-1], x[::-1])
F_edge = np.interp(psi_edge, psi0[::-1], field[::-1])
mean_depth = eps / c_low[0]
depth_formula = x_edge + eps * F_edge / (q * (p0 + N1))
assert abs(depth_formula / mean_depth - 1) < 0.02

# Added frozen charge near the junction must not change the result
bump = np.where(x < 3e-6, 2e16, 0.0)
psi_b, _ = solve_poisson(U0, psi0, h, static_response(both, bump))
dQ_b = swing([level1], bump + held_charge([level2], psi_b), psi_b, amps)
c_b = polyfit(amps, dQ_b / amps, 4)
N_bump = drive_density(c_b[0], c_b[1])
assert abs(N_bump / N_low - 1) < 0.01
assert abs(c_b[0] / c_low[0] - 1) > 0.01    # the capacitance itself does change

# Fundamental of a sinusoid, forward peak fixed
phases = (np.arange(16) + 0.5) * np.pi / 16


def cycle(P, live, frozen, guesses):
    density = static_response(live, frozen)
    states, charges = [], []
    for angle, guess in zip(phases, guesses):
        U = U0 + P / 2 * (1 - np.cos(angle))
        psi, Q = solve_poisson(U, guess, h, density)
        states.append(psi)
        charges.append(Q)
    amplitude = -2 * np.mean(np.array(charges) * np.cos(phases))
    return amplitude / (P / 2), states


C_sine = np.array([cycle(P, [level1], held2, [psi0] * 16)[0] for P in amps])
c_sine = polyfit(amps, C_sine, 4)
ratio_C1, ratio_C2 = c_sine[1] / c_low[1], c_sine[2] / c_low[2]
assert abs(ratio_C1 - 1) < 0.005
assert abs(ratio_C2 - 15 / 16) < 0.02


# Ordinary C-V: slow states follow every bias step
def small_signal(U):
    psi, _ = solve_poisson(U, psi0, h, static_response(both, 0 * x))
    density = static_response([level1], held_charge([level2], psi))
    d = 5e-3
    up = solve_poisson(U + d, psi, h, density)[1]
    down = solve_poisson(U - d, psi, h, density)[1]
    return (up - down) / (2 * d)


C_mid = small_signal(U0)
slope = (small_signal(U0 + 0.02) - small_signal(U0 - 0.02)) / 0.04
N_CV = -C_mid**3 / (q * eps * slope)
N_CV_formula = C_mid * (Q0 / eps) / q
assert abs(N_CV / N_CV_formula - 1) < 0.02


# Slow states settled: occupation taken as constant within a cycle, from averaged rates
def settled(P, live, slow):
    frozen = held_charge(slow, psi0)
    states = [psi0] * 16
    for _ in range(100):
        C, states = cycle(P, live, frozen, states)
        holes = np.mean([np.exp(-s / kT) for s in states], axis=0)
        new = np.zeros_like(x)
        for N, depth in slow:
            new += N * (1 / (1 + np.exp(depth / kT) * holes) - expit(-depth / kT))
        change = np.max(np.abs(new - frozen)) / N2
        frozen = frozen + 0.8 * (new - frozen)
        if change < 1e-8:
            return C
    raise RuntimeError("slow-state occupation did not settle")


def settled_density(amplitudes, live, slow):
    C = [settled(P, live, slow) for P in amplitudes]
    c = polyfit(amplitudes, C, 2)
    return drive_density(c[0], c[1])


small = np.array([0.002, 0.004, 0.006])
large = np.array([0.10, 0.15, 0.20, 0.25, 0.30])
N_small = settled_density(small, [level1], [level2])
N_large = settled_density(large, [level1], [level2])
N_large_high = settled_density(large, [], both)
assert abs(N_small / N_CV - 1) < 0.03
assert abs(N_large - N_low) < abs(N_small - N_low)


# Trap kinetics of level 1 over one cycle from equilibrium at the forward peak; level 2 held
def kinetic_density(freq):
    xg = np.linspace(0, 1.2e-4, 301)
    hg = xg[1] - xg[0]
    start, _ = solve_poisson(U0, first_guess(xg, U0), hg,
                             static_response(both, 0 * xg))
    frozen = held_charge([level2], start)
    steps = 120
    dt = 1 / (freq * steps)
    N, depth = level1
    C = []
    drive = np.array([0.05, 0.10, 0.15, 0.20])
    for P in drive:
        psi, f_old = start, expit((start - depth) / kT)
        total = 0.0
        for i in range(1, steps + 1):
            def density(s, f_old=f_old):
                holes = p0 * np.exp(-s / kT)
                capture = rate1 * np.exp((depth - s) / kT)
                below = 1 + dt * (rate1 + capture)
                f = (f_old + dt * rate1) / below
                n = p0 - holes + frozen + N * (f - expit(-depth / kT))
                return n, holes / kT + N * f * dt * capture / (kT * below)
            c = np.cos(2 * np.pi * i / steps)
            psi, Q = solve_poisson(U0 + P / 2 * (1 - c), psi, hg, density)
            capture = rate1 * np.exp((depth - psi) / kT)
            f_old = (f_old + dt * rate1) / (1 + dt * (rate1 + capture))
            total -= 2 * Q * c / steps
        C.append(total / (P / 2))
    fit = polyfit(drive, C, 2)
    return drive_density(fit[0], fit[1])


f_fast = 1e7
N_kin_low, N_kin_fast = kinetic_density(f_low), kinetic_density(f_fast)
# Finite frequency ratios, time steps and the parabola fit leave errors of up to a few per cent
assert abs(N_kin_low / (p0 + N1) - 1) < 0.05
assert abs(N_kin_fast / p0 - 1) < 0.05

# Neglected effects for these numbers
N_D = 5e17
extra_V = ((Q0 + dQ_low)**2 - Q0**2) / (2 * eps * q * N_D)
c_two = polyfit(amps + extra_V, dQ_low / (amps + extra_V), 4)
N_two = drive_density(c_two[0], c_two[1])
assert abs(N_two * (1 / N_low + 1 / N_D) - 1) < 0.005
F_max = Q0 / eps                                              # V/cm
F_trap = np.interp(level1[1], psi0[::-1], field[::-1])
lowering = np.sqrt(q * F_trap * 100 / (np.pi * eps_r * epsilon_0))
mass = 0.1 * m_e
tunnel = 4 * np.sqrt(2 * mass) * (q * E1)**1.5 / (3 * hbar * q * F_max * 100)
R_series = 1.0
linear = polyfit(amps, dQ_low / amps, 1)
N_linear = drive_density(linear[0], linear[1])

print(f"temperature {T:.0f} K, kT/q {1e3*kT:.2f} mV, relative permittivity {eps_r:.0f}")
print(f"p0 {p0:.2e}, N1 {N1:.2e}, N2 {N2:.2e} cm^-3")
print(f"level energies above E_V: {E1:.2f} and {E2:.2f} eV")
print(f"valence-band density {N_V:.3e} cm^-3, attempt rate {nu:.3e} 1/s")
print(f"bulk Fermi level above E_V {E_F0:.4f} eV")
print(f"emission rates: level 1 {rate1:.3e} 1/s, level 2 {rate2:.3e} 1/s")
print(f"E_e at 1 kHz {cutoff(f_low):.3f} eV, at 1 MHz {cutoff(f_high):.3f} eV")
print(f"built-in {U_built_in:.2f} V, reverse bias at forward peak {reverse_bias:.2f} V")
print("slow states held, 1 kHz: amplitude (mV), capacitance (nF/cm^2)")
for P, dQ in zip(amps, dQ_low):
    print(f"  {1e3*P:5.0f}  {1e9*dQ/P:.4f}")
print(f"C0 {1e9*c_low[0]:.4f} nF/cm^2, C1 {1e9*c_low[1]:.4f} nF/cm^2/V")
print(f"C2 {1e9*c_low[2]:.4f}, 2*C1^2/C0 {1e9*2*c_low[1]**2/c_low[0]:.4f} nF/cm^2/V^2")
print(f"N_DL 1 kHz {N_low:.3e} cm^-3 = {1e6*N_low:.3e} m^-3")
print(f"p0 + N1 {p0+N1:.3e} cm^-3")
print(f"1 MHz: C0 {1e9*c_high[0]:.4f} nF/cm^2, C1 {1e9*c_high[1]:.4f} nF/cm^2/V")
print(f"N_DL 1 MHz, slow states held {N_high:.3e} cm^-3")
print(f"difference of the two N_DL {N_low-N_high:.3e} cm^-3")
print(f"N_DL 1 kHz from straight-line fit {N_linear:.3e} cm^-3")
print(f"mean response depth eps/C0 {1e7*mean_depth:.1f} nm")
print(f"x_e + eps F_e/rho_e {1e7*depth_formula:.1f} nm, with x_e {1e7*x_edge:.1f} nm")
print(f"with frozen charge added: C0 {1e9*c_b[0]:.4f} nF/cm^2, N_DL {N_bump:.3e} cm^-3")
print(f"sinusoid over peak-to-peak: C1 ratio {ratio_C1:.4f}, C2 ratio {ratio_C2:.4f}")
print(f"N_CV from C-V slope {N_CV:.3e}, from C0 F(0)/q {N_CV_formula:.3e} cm^-3")
print(f"settled slow states, 2-6 mV, 1 kHz: {N_small:.3e} cm^-3")
print(f"settled slow states, 100-300 mV, 1 kHz: {N_large:.3e} cm^-3")
print(f"settled slow states, 100-300 mV, 1 MHz: {N_large_high:.3e} cm^-3")
print(f"trap kinetics, first cycle: 1 kHz {N_kin_low:.3e}, 10 MHz {N_kin_fast:.3e} cm^-3")
print(f"window doping {N_D:.1e} cm^-3: apparent N_DL {N_two:.3e} cm^-3")
print(f"peak field {F_max/1e6:.4f} MV/cm, field at level 1 crossing {F_trap/1e6:.4f} MV/cm")
print(f"Poole-Frenkel lowering {1e3*lowering:.1f} meV, one-dimensional rate factor {np.exp(lowering/kT):.2f}")
print(f"tunnelling exponent {tunnel:.1f} (mass 0.1 m_e), thermal exponent {E1/kT:.1f}")
print(f"degeneracy p0/N_V {p0/N_V:.2e}")
print(f"omega R C at 1 MHz for {R_series:.0f} ohm cm^2: "
      f"{2*np.pi*f_high*R_series*c_high[0]:.3f}")
print(f"absorber thickness {1e7*thickness:.0f} nm")
print(f"E_e at 300 K and 1 kHz {cutoff(f_low, 300.0):.3f} eV")
print("all tests passed")
```

It fails:

```
Traceback (most recent call last):
  File "check.py", line 140, in <module>
    assert abs(c_b[0] / c_low[0] - 1) > 0.01    # the capacitance itself does change
           ^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^
AssertionError
```

Diagnosis: The failing line checks that frozen charge added near the junction really disturbs the capacitance, so that an unchanged density means something. The added layer (2×10¹⁶ cm⁻³ over 30 nm) was too weak for this: by qNd²/2ε it takes up only about 0.014 V of the 1.4 V band bending, which moves C0 by roughly half a per cent, less than the 1% demanded. The fault lay in the choice of test case, not in the derived formula, so the layer is now 100 nm thick and takes up about 0.15 V, and the program prints that value. Both tolerances are unchanged, and the test of the density is now harder because the disturbance is about ten times larger.

Diff:

```diff
@@ -131,6 +131,8 @@
 assert abs(depth_formula / mean_depth - 1) < 0.02
 
-# Added frozen charge near the junction must not change the result
-bump = np.where(x < 3e-6, 2e16, 0.0)
+# Added frozen charge near the junction must change C0 but not the density
+bump_density, bump_width = 2e16, 1e-5
+bump = np.where(x < bump_width, bump_density, 0.0)
+bump_V = q * bump_density * bump_width**2 / (2 * eps)
 psi_b, _ = solve_poisson(U0, psi0, h, static_response(both, bump))
 dQ_b = swing([level1], bump + held_charge([level2], psi_b), psi_b, amps)
@@ -138,5 +140,5 @@
 N_bump = drive_density(c_b[0], c_b[1])
 assert abs(N_bump / N_low - 1) < 0.01
-assert abs(c_b[0] / c_low[0] - 1) > 0.01    # the capacitance itself does change
+assert abs(c_b[0] / c_low[0] - 1) > 0.01
 
 # Fundamental of a sinusoid, forward peak fixed
@@ -287,5 +289,7 @@
 print(f"mean response depth eps/C0 {1e7*mean_depth:.1f} nm")
 print(f"x_e + eps F_e/rho_e {1e7*depth_formula:.1f} nm, with x_e {1e7*x_edge:.1f} nm")
-print(f"with frozen charge added: C0 {1e9*c_b[0]:.4f} nF/cm^2, N_DL {N_bump:.3e} cm^-3")
+print(f"added frozen layer: {bump_density:.1e} cm^-3 over {1e7*bump_width:.0f} nm, "
+      f"takes up {bump_V:.3f} V")
+print(f"with frozen layer: C0 {1e9*c_b[0]:.4f} nF/cm^2, N_DL {N_bump:.3e} cm^-3")
 print(f"sinusoid over peak-to-peak: C1 ratio {ratio_C1:.4f}, C2 ratio {ratio_C2:.4f}")
 print(f"N_CV from C-V slope {N_CV:.3e}, from C0 F(0)/q {N_CV_formula:.3e} cm^-3")
```

Output now:

```
temperature 250 K, kT/q 21.54 mV, relative permittivity 12
p0 4.00e+15, N1 3.00e+15, N2 4.00e+15 cm^-3
level energies above E_V: 0.34 and 0.52 eV
valence-band density 1.141e+19 cm^-3, attempt rate 1.042e+12 1/s
bulk Fermi level above E_V 0.1714 eV
emission rates: level 1 1.458e+05 1/s, level 2 3.428e+01 1/s
E_e at 1 kHz 0.408 eV, at 1 MHz 0.259 eV
built-in 0.90 V, reverse bias at forward peak 0.50 V
slow states held, 1 kHz: amplitude (mV), capacitance (nF/cm^2)
     20  22.7760
     50  22.6299
     80  22.4873
    110  22.3483
    140  22.2126
    170  22.0801
    200  21.9506
C0 22.8756 nF/cm^2, C1 -5.0215 nF/cm^2/V
C2 2.1921, 2*C1^2/C0 2.2046 nF/cm^2/V^2
N_DL 1 kHz 7.002e+15 cm^-3 = 7.002e+21 m^-3
p0 + N1 7.000e+15 cm^-3
1 MHz: C0 19.0533 nF/cm^2, C1 -5.0689 nF/cm^2/V
N_DL 1 MHz, slow states held 4.008e+15 cm^-3
difference of the two N_DL 2.994e+15 cm^-3
N_DL 1 kHz from straight-line fit 7.654e+15 cm^-3
mean response depth eps/C0 464.5 nm
x_e + eps F_e/rho_e 464.6 nm, with x_e 282.9 nm
added frozen layer: 2.0e+16 cm^-3 over 100 nm, takes up 0.151 V
with frozen layer: C0 24.1213 nF/cm^2, N_DL 7.002e+15 cm^-3
sinusoid over peak-to-peak: C1 ratio 1.0000, C2 ratio 0.9376
N_CV from C-V slope 9.079e+15, from C0 F(0)/q 9.081e+15 cm^-3
settled slow states, 2-6 mV, 1 kHz: 9.080e+15 cm^-3
settled slow states, 100-300 mV, 1 kHz: 8.252e+15 cm^-3
settled slow states, 100-300 mV, 1 MHz: 5.820e+15 cm^-3
trap kinetics, first cycle: 1 kHz 7.050e+15, 10 MHz 4.090e+15 cm^-3
window doping 5.0e+17 cm^-3: apparent N_DL 6.905e+15 cm^-3
peak field 0.0636 MV/cm, field at level 1 crossing 0.0138 MV/cm
Poole-Frenkel lowering 25.8 meV, one-dimensional rate factor 3.30
tunnelling exponent 67.3 (mass 0.1 m_e), thermal exponent 15.8
degeneracy p0/N_V 3.51e-04
omega R C at 1 MHz for 1 ohm cm^2: 0.120
absorber thickness 2000 nm
E_e at 300 K and 1 kHz 0.499 eV
all tests passed
```
